# Why abrupt luminescence quenching in semi-insulating GaN hides the acceptor energy: a program that tests the result

```python
# Abrupt thermal quenching of defect luminescence in high-resistivity GaN.
# Result under test: with radiative acceptors A, deep nonradiative donors S and
# ionised shallow donors D, and 0 < M = NA - ND < NS, the efficiency is
#     eta = eta0 * (1 - Q(T)/Q(T0)) below T0,
# where Q is the thermal hole release rate of a neutral acceptor, and T0 obeys
#     (Nv/g) exp(-EA/kT0) = ND G / (CpS NS M).
# The slope of ln(eta) is not EA, whereas the shift of T0 with G yields EA.
# Symbols: n, p free electrons and holes; a0 neutral acceptors; s = S+ density;
# C?? capture coefficients (first letter: carrier, second: centre); G generation.
# Units: cm^-3, cm^3/s, s^-1, eV, K.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

kB = sc.k / sc.e
EA, g, mh = 0.35, 2.0, 0.8
base = dict(NA=1.0e18, ND=7.0e17, NS=5.0e17,
            CpA=1e-6, CnA=1e-12, CpS=1e-7, CnS=1e-7)
wavelength, alpha = 325e-9, 1e5          # m, 1/cm
photon_J = sc.h * sc.c / wavelength


def generation(power):                   # W/cm^2 -> surface rate, cm^-3 s^-1
    return alpha * power / photon_J


def band_density(T, mass):
    return 2 * (2*np.pi*mass*sc.m_e*sc.k*T / sc.h**2)**1.5 * 1e-6


def release(T, m):
    return m['CpA'] * band_density(T, mh) / g * np.exp(-EA / (kB*T))


def populations(s, G, m):
    """Electron balance, S balance and neutrality solved for a given s."""
    ratio = m['CnS'] * s / (m['CpS'] * (m['NS'] - s))      # p/n
    M = m['NA'] - m['ND']
    qa = m['CnA'] * (1 - ratio)
    qb = m['CnA'] * (M - s) + m['CnS'] * s
    root = np.sqrt(qb*qb + 4*qa*G)
    n = 2*G/(qb + root) if qb >= 0 else (root - qb)/(2*qa)
    p = ratio * n
    return n, p, M + n - p - s


def hole_residual(log_s, G, Q, m):
    n, p, a0 = populations(np.exp(log_s), G, m)
    return m['CpA']*p*(m['NA'] - a0) - (m['CnA']*n + Q)*a0


def steady(T, G, m=base, Q=None):
    Q = release(T, m) if Q is None else Q
    M = m['NA'] - m['ND']
    top = M if M > 0 else 0.5*m['NS']
    ls = brentq(hole_residual, np.log(1e4), np.log(top), args=(G, Q, m),
                xtol=1e-13, rtol=1e-15)
    s = np.exp(ls)
    n, p, a0 = populations(s, G, m)
    return m['CnA']*n*a0/G, n, p, a0, s


def branching(m):
    neg = min(m['NA'], m['ND'])
    return m['CpA']*neg / (m['CpA']*neg + m['CpS']*m['NS'])


def T0_formula(G, m=base):
    M = m['NA'] - m['ND']
    target = m['ND']*G / (m['CpS']*m['NS']*M)
    return brentq(lambda T: np.log(band_density(T, mh)/g/target) - EA/(kB*T),
                  60, 600)


def slope(T, G, m=base, dT=0.002):
    up, dn = steady(T+dT, G, m)[0], steady(T-dT, G, m)[0]
    return np.log(up/dn) / (1/(kB*(T+dT)) - 1/(kB*(T-dT)))


def knee(G, m=base):
    c = T0_formula(G, m)
    r = minimize_scalar(lambda T: -slope(T, G, m), bounds=(c-1.5, c+1.5),
                        method='bounded', options=dict(xatol=1e-4))
    return r.x, -r.fun


def evolve(T, G, m, inverted):
    """Time integration of the four rate equations to a steady state."""
    Q, M = release(T, m), m['NA'] - m['ND']

    def rhs(t, y):
        n, p, a, s = y
        cap = m['CpA']*p*(m['NA']-a)
        rad = m['CnA']*n*a
        hs, es = m['CpS']*p*(m['NS']-s), m['CnS']*n*s
        return [G-rad-es, G-cap+Q*a-hs, cap-Q*a-rad, hs-es]

    def jac(t, y):
        n, p, a, s = y
        cap = np.array([0, m['CpA']*(m['NA']-a), -m['CpA']*p, 0])
        rel = np.array([0, 0, Q, 0])
        rad = np.array([m['CnA']*a, 0, m['CnA']*n, 0])
        hs = np.array([0, m['CpS']*(m['NS']-s), 0, -m['CpS']*p])
        es = np.array([m['CnS']*s, 0, 0, m['CnS']*n])
        return np.array([-rad-es, -cap+rel-hs, cap-rel-rad, hs-es])

    start = [0, 0, M, 0] if inverted else [0, 0, 0, M]
    sol = solve_ivp(rhs, (0, 30), start, method='Radau', jac=jac,
                    rtol=1e-7, atol=[1e3, 1.0, 1e6, 1e6])
    assert sol.success
    n, p, a, s = sol.y[:, -1]
    return m['CnA']*n*a/G, s


m = base
M = m['NA'] - m['ND']
P0 = 1e-3
G0 = generation(P0)
eta0 = branching(m)
T0 = T0_formula(G0)
Q0 = release(T0, m)
Estar = EA + 1.5*kB*T0

# Full balance against time evolution from two opposite initial states, and
# the explicit relation between release rate and S+ against the evolved state.
worst_ode = 0.0
for dT in (-10, 0, 10):
    ref = steady(T0+dT, G0)[0]
    for inverted in (False, True):
        eta_t, s_t = evolve(T0+dT, G0, m, inverted)
        worst_ode = max(worst_ode, abs(eta_t/ref - 1))
        h = (m['CpA']*m['CnS']*(m['ND']+s_t)
             / (m['CpS']*(m['NS']-s_t)*(M-s_t)))
        q_over_G = (h*s_t - m['CnA']) / (m['CnA']*(M-s_t) + m['CnS']*s_t)
        assert abs(q_over_G*G0/release(T0+dT, m) - 1) < 0.02
assert worst_ode < 2e-3

# Only one steady state exists at each temperature: no hysteresis.
grid = np.linspace(np.log(1e4), np.log(M), 3000)
for T in np.linspace(T0-20, T0+20, 9):
    signs = np.sign([hole_residual(v, G0, release(T, m), m) for v in grid])
    assert np.count_nonzero(np.diff(signs)) == 1

# Linear quenching law, and its absence when hole release is switched off.
worst_law = 0.0
for dT in (-40, -20, -10, -5, -2):
    law = eta0*(1 - release(T0+dT, m)/Q0)
    worst_law = max(worst_law, abs(steady(T0+dT, G0)[0]/law - 1))
assert worst_law < 0.01
eta_blocked = steady(T0+10, G0, Q=0.0)[0]
assert abs(eta_blocked/eta0 - 1) < 0.005

# Position and height of the steepest slope.
Tk, Emax = knee(G0)
eps = m['CnA']/m['CnS']*(1 + M/m['ND'] + M/m['NS'])
Emax_law = 0.5*Estar*np.sqrt(eta0/eps)
assert abs(Tk - T0) < 0.1 and abs(Emax/Emax_law - 1) < 0.05
changed = dict(m, CpA=3*m['CpA'])
shift_CpA = knee(G0, changed)[0] - Tk
assert abs(shift_CpA) < 0.1

# The excitation shift of the knee returns the binding energy.
powers = np.array([1e-5, 1e-4, 1e-3, 1e-2])
Gs = generation(powers)
Tks = np.array([knee(G)[0] for G in Gs])
E_raw = -np.polyfit(1/(kB*Tks), np.log(Gs), 1)[0]
E_fit = -np.polyfit(1/(kB*Tks), np.log(Gs/Tks**1.5), 1)[0]
assert abs(E_fit/EA - 1) < 0.01


def T_at(frac):
    return brentq(lambda T: steady(T, G0)[0]/eta0 - frac, T0-70, T0+5)


def two_point(Ta, Tb):
    return kB*np.log(10)/(1/Ta - 1/Tb)


Ta, Tb, Tc = T_at(0.5), T_at(0.05), T_at(0.005)
E1, E2 = two_point(Ta, Tb), two_point(Tb, Tc)
E1_law = Estar*np.log(10)/np.log(0.95/0.5)
assert abs(E1/E1_law - 1) < 0.02

# Conductive n-type counterpart: ordinary quenching.
cond = dict(m, ND=1.1e18)
nfree, eta0n = cond['ND'] - cond['NA'], branching(cond)
for T in (200, 250, 300, 350):
    law = eta0n/(1 + (1-eta0n)*release(T, cond)/(cond['CnA']*nfree))
    assert abs(steady(T, G0, cond)[0]/law - 1) < 0.03
Tn = np.arange(180, 381, 10.0)
sl = np.array([slope(T, G0, cond, 0.05) for T in Tn])
assert np.all(sl < 1.01*(EA + 1.5*kB*Tn))
half = [brentq(lambda T: steady(T, G, cond)[0]/eta0n - 0.5, 150, 400)
        for G in (Gs[0], Gs[2])]
assert abs(half[1]-half[0]) < 1.0

# Threshold in excitation at fixed temperature.
Gc = (1-eta0)/eta0*release(T0, m)*M
for f in (1.2, 2, 5):
    assert abs(steady(T0, f*Gc)[0]*f/(eta0*(f-1)) - 1) < 0.02

# Residual signal far above the threshold temperature.
Th = 300.0
for G in (Gs[1], Gs[2]):
    tail = (m['CnA']*m['CpA']*m['NA']*G
            / (m['CnS']*m['CpS']*M*(m['NS']-M)*release(Th, m)))
    assert abs(steady(Th, G)[0]/tail - 1) < 0.02
E_tail = slope(Th, G0, dT=0.05)
assert abs(E_tail/(EA+1.5*kB*Th) - 1) < 0.02


# Exponential absorption, each depth acting alone (no carrier transport).
def depth_law(x):
    return 1 - x + x*np.log(x)


def depth_T(frac):
    x = brentq(lambda v: depth_law(v)-frac, 1e-9, 1-1e-9)
    return brentq(lambda T: release(T, m)/Q0 - x, 80, T0)


def depth_full(T, N):
    u = (np.arange(N)+0.5)/N
    return np.mean([steady(T, v*G0)[0] for v in u])/eta0


Da, Db = depth_T(0.5), depth_T(0.05)
mesh_shift = abs(depth_full(Db, 600)/depth_full(Db, 300) - 1)
for T, f in ((Da, 0.5), (Db, 0.05)):
    assert abs(depth_full(T, 600)/f - 1) < 0.02
assert mesh_shift < 0.005
E_depth = two_point(Da, Db)

# Sizes of neglected effects, with rough typical constants.
eps_r, index, B, ED, me, ES = 9.0, 2.6, 1e-10, 0.03, 0.2, 1.0
Tlow = T0-20
_, nl, pl, al, sl_low = steady(Tlow, G0)
coul = sc.e/(4*np.pi*sc.epsilon_0*eps_r)               # V m
fluct = coul*(2*m['ND']*1e6)**(2/3)/(M*1e6)**(1/3)
Nc = band_density(Tlow, me)
occ = 2*nl/Nc*np.exp(ED/(kB*Tlow))
donor_frac = m['ND']*occ/(1+occ)/M
refl = ((index-1)/(index+1))**2
dT_refl = T0_formula(G0*(1-refl)) - T0
radius = sc.hbar/np.sqrt(2*mh*sc.m_e*EA*sc.e)
dist = (3/(4*np.pi*m['NS']*1e6))**(1/3)
tunnel = 1e13*np.exp(-2*dist/radius)
emit_S = m['CpS']*band_density(T0, mh)*np.exp(-ES/(kB*T0))
p_dark = band_density(300, mh)*np.exp(-ES/(kB*300))*M/(m['NS']-M)
P_lim = 0.1*m['CnA']*M**2/eta0*photon_J/alpha

print(f"EA {EA} eV; degeneracy g {g:.0f}; hole mass {mh} m_e")
print(f"NA {m['NA']:.1e}, ND {m['ND']:.1e}, NS {m['NS']:.1e}, M {M:.1e} cm^-3")
print(f"CpA {m['CpA']:.0e}, CnA {m['CnA']:.0e} cm^3/s")
print(f"CpS {m['CpS']:.0e}, CnS {m['CnS']:.0e} cm^3/s")
print(f"wavelength {wavelength*1e9:.0f} nm; absorption {alpha:.0e} cm^-1")
print(f"power {P0:.0e} W/cm^2 gives G {G0:.3e} cm^-3 s^-1")
print(f"low-T efficiency eta0 {eta0:.4f}")
print(f"T0 formula {T0:.2f} K; steepest point, full model {Tk:.2f} K")
print(f"Nv(T0) {band_density(T0, mh):.3e} cm^-3; Q(T0) {Q0:.3e} s^-1")
print(f"kT0 {kB*T0*1e3:.2f} meV; E* at T0 {Estar:.4f} eV")
print("T-T0 (K), T (K), eta, n (cm^-3), p (cm^-3), S+/NS:")
for dT in (-40, -20, -10, -2, 0, 2, 10):
    e, n, p, a, s = steady(T0+dT, G0)
    print(f"{dT:4d} {T0+dT:7.2f} {e:.3e} {n:.2e} {p:.2e} {s/m['NS']:.2e}")
print(f"largest relative error of linear law {worst_law:.1e}")
print(f"time evolution vs balance, relative {worst_ode:.1e}")
print(f"eta at T0+10 K with hole release off {eta_blocked:.4f}")
print(f"epsilon {eps:.3e}; eta at steepest point {steady(Tk, G0)[0]:.2e}")
print(f"largest slope: full {Emax:.2f} eV, formula {Emax_law:.2f} eV")
print(f"T at 50, 5, 0.5 % of eta0: {Ta:.2f}, {Tb:.2f}, {Tc:.2f} K")
print(f"apparent energy 50 to 5 %: {E1:.3f} eV, formula {E1_law:.3f} eV")
print(f"apparent energy 5 to 0.5 %: {E2:.2f} eV")
for P, T in zip(powers, Tks):
    print(f"power {P:.0e} W/cm^2: steepest point {T:.2f} K")
print(f"EA from shift: raw {E_raw:.4f} eV, T^1.5 corrected {E_fit:.4f} eV")
print(f"steepest point shift for CpA x3: {shift_CpA:.3f} K")
print(f"n-type, ND {cond['ND']:.1e} cm^-3: largest slope {sl.max():.4f} eV")
print(f"n-type half-quench at 1e-5, 1e-3 W/cm^2: {half[0]:.2f}, {half[1]:.2f} K")
print(f"at 300 K: eta {steady(Th, G0)[0]:.2e}, slope {E_tail:.4f} eV")
print(f"depth-averaged T at 50, 5 %: {Da:.2f}, {Db:.2f} K")
print(f"depth-averaged apparent energy {E_depth:.3f} eV")
print(f"depth mesh 300 to 600, relative shift {mesh_shift:.1e}")
print(f"potential fluctuation {fluct*1e3:.1f} meV, "
      f"T0 scale {fluct/EA*T0:.1f} K")
print(f"reflection {refl:.3f}: T0 change {dT_refl:.2f} K")
print(f"neutral shallow donors / M at T0-20 K: {donor_frac:.1e}")
print(f"band-to-band share at T0-20 K: {B*nl*pl/G0:.1e}")
print(f"degeneracy n/Nc at T0-20 K: {nl/Nc:.1e}")
print(f"tunnelling A to S {tunnel:.1e} s^-1; S hole emission {emit_S:.1e} s^-1")
print(f"capture CpS ~ T^1 would shift fitted energy by {kB*T0*1e3:.1f} meV")
print(f"dark holes at 300 K, S level {ES} eV: {p_dark:.1e} cm^-3")
print(f"power at which n reaches 0.1 M: {P_lim:.2e} W/cm^2")
print("finished without a failed check")
```

Printed output:

```
EA 0.35 eV; degeneracy g 2; hole mass 0.8 m_e
NA 1.0e+18, ND 7.0e+17, NS 5.0e+17, M 3.0e+17 cm^-3
CpA 1e-06, CnA 1e-12 cm^3/s
CpS 1e-07, CnS 1e-07 cm^3/s
wavelength 325 nm; absorption 1e+05 cm^-1
power 1e-03 W/cm^2 gives G 1.636e+20 cm^-3 s^-1
low-T efficiency eta0 0.9333
T0 formula 200.28 K; steepest point, full model 200.28 K
Nv(T0) 9.795e+18 cm^-3; Q(T0) 7.635e+03 s^-1
kT0 17.26 meV; E* at T0 0.3759 eV
T-T0 (K), T (K), eta, n (cm^-3), p (cm^-3), S+/NS:
 -40  160.28 9.290e-01 5.06e+14 2.32e+08 4.59e-07
 -20  180.28 8.491e-01 4.62e+14 4.94e+08 1.07e-06
 -10  190.28 6.351e-01 3.46e+14 1.19e+09 3.45e-06
  -2  198.28 1.837e-01 1.00e+14 2.67e+09 2.67e-05
   0  200.28 4.328e-03 2.37e+12 3.26e+09 1.38e-03
   2  202.28 8.716e-05 5.30e+10 3.49e+09 6.17e-02
  10  210.28 1.311e-05 1.26e+10 4.42e+09 2.60e-01
largest relative error of linear law 1.6e-03
time evolution vs balance, relative 1.1e-09
eta at T0+10 K with hole release off 0.9333
epsilon 2.029e-05; eta at steepest point 4.31e-03
largest slope: full 40.23 eV, formula 40.31 eV
T at 50, 5, 0.5 % of eta0: 194.09, 199.82, 200.28 K
apparent energy 50 to 5 %: 1.344 eV, formula 1.348 eV
apparent energy 5 to 0.5 %: 17.21 eV
power 1e-05 W/cm^2: steepest point 165.14 K
power 1e-04 W/cm^2: steepest point 181.07 K
power 1e-03 W/cm^2: steepest point 200.28 K
power 1e-02 W/cm^2: steepest point 223.86 K
EA from shift: raw 0.3747 eV, T^1.5 corrected 0.3500 eV
steepest point shift for CpA x3: -0.000 K
n-type, ND 1.1e+18 cm^-3: largest slope 0.3963 eV
n-type half-quench at 1e-5, 1e-3 W/cm^2: 268.91, 269.02 K
at 300 K: eta 2.30e-08, slope 0.3881 eV
depth-averaged T at 50, 5 %: 185.92, 197.07 K
depth-averaged apparent energy 0.652 eV
depth mesh 300 to 600, relative shift 4.9e-06
potential fluctuation 29.9 meV, T0 scale 17.1 K
reflection 0.198: T0 change -2.00 K
neutral shallow donors / M at T0-20 K: 1.4e-02
band-to-band share at T0-20 K: 1.4e-07
degeneracy n/Nc at T0-20 K: 4.4e-04
tunnelling A to S 3.9e-06 s^-1; S hole emission 6.7e-14 s^-1
capture CpS ~ T^1 would shift fitted energy by 17.3 meV
dark holes at 300 K, S level 1.0 eV: 4.3e+02 cm^-3
power at which n reaches 0.1 M: 5.89e-02 W/cm^2
finished without a failed check
```
